**Galvanic decay length under a thin electrolyte film: numerical test**

The program tests $L=\sqrt{\kappa dR_p}$, where $\kappa$ is the film conductivity, $d$ its thickness and $R_p$ the polarisation resistance times area, for $d/(\kappa R_p)\ll1$. It asserts that a two-dimensional solution of Laplace's equation reproduces the decay length and joint current of the thin-film formulas. A finite-volume solution with exponential kinetics, taken at a very small potential difference, must reproduce the current, its peak density, the share that dissolves metal and the fraction entering the parent within one decay length. Diagonalisation across the film tests the transverse condition and its thin-film and thick-film limits. Further assertions cover the polarisation resistance under limited oxygen supply and the steady chloride shift. For a weld in carbon steel with rough input values, the output gives decay lengths of 5.4 mm on the weld and 6.6 mm on the parent, and a joint current of 1.79 µA/cm. Limited oxygen supply would lengthen them by 2.7% and 1.8% respectively. Ion redistribution can change the decay length much more, shortening it where Fe²⁺ carries the current and lengthening it where OH⁻ does. The program doesn't compute that change.

## Program and output

```python
"""Galvanic decay length beneath a thin electrolyte film.
Result under test: L = sqrt(kappa*d*Rp), valid for d/(kappa*Rp) << 1.
kappa: film conductivity (S/cm); d: film thickness (cm);
Rp: polarisation resistance times area (ohm cm2);
a: half-width of the anodic strip (weld), beside a wide parent metal;
dE: parent minus weld corrosion potential (V);
I: galvanic current per length of one joint (A/cm).
Internal units are cm, V, A, ohm. Material inputs are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded, eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

F = const.value("Faraday constant")
R_GAS = const.R
T = 298.15
kappa, d, a, dE = 0.05, 0.01, 0.5, 5e-3
icorr_weld, icorr_parent = 30e-6, 20e-6
tafel_a, tafel_c = 0.060, 0.120          # V per decade
beta_a, beta_c = tafel_a / np.log(10), tafel_c / np.log(10)
far_end = 8.0                            # modelled parent length, cm


def polarisation_resistance(icorr):
    return beta_a * beta_c / (icorr * (beta_a + beta_c))


Rp1 = polarisation_resistance(icorr_weld)
Rp2 = polarisation_resistance(icorr_parent)
L1, L2 = np.sqrt(kappa * d * Rp1), np.sqrt(kappa * d * Rp2)
coth = 1 / np.tanh(a / L1)
R1, R2 = L1 / (kappa * d) * coth, L2 / (kappa * d)
I = dE / (R1 + R2)
peak = I * coth / L1
share = beta_c / (beta_a + beta_c)


def solve_exponential(delta, n_weld=200):
    """Charge balance in film slices with full exponential kinetics."""
    h = a / n_weld
    n_parent = int(round(far_end / h))
    n = n_weld + n_parent
    x = -a + (np.arange(n) + 0.5) * h
    weld = x < 0
    icorr = np.where(weld, icorr_weld, icorr_parent)
    rest = np.where(weld, delta, 0.0)    # solution potential at zero current
    g = kappa * d / h
    phi = np.zeros(n)
    converged = False
    for _ in range(60):
        eta = rest - phi
        i = icorr * (np.expm1(eta / beta_a) - np.expm1(-eta / beta_c))
        slope = icorr * (np.exp(eta / beta_a) / beta_a
                         + np.exp(-eta / beta_c) / beta_c)
        flow = g * np.diff(phi)
        residual = h * i
        residual[:-1] += flow
        residual[1:] -= flow
        band = np.zeros((3, n))
        band[0, 1:] = g
        band[2, :-1] = g
        band[1] = -2 * g - h * slope
        band[1, 0] += g
        band[1, -1] += g
        step = solve_banded((1, 1), band, -residual)
        phi += step
        if np.max(np.abs(step)) < 1e-9 * delta:
            converged = True
            break
    assert converged
    eta = rest - phi
    i = icorr * (np.expm1(eta / beta_a) - np.expm1(-eta / beta_c))
    return x, h, weld, phi, eta, i


# Tiny potential difference: full kinetics must reproduce linear formulas.
tiny = 1e-6
x, h, weld, phi, eta, i = solve_exponential(tiny)
I_tiny = h * i[weld].sum()
assert abs(I_tiny / tiny / (I / dE) - 1) < 2e-4
iw = i[weld]
peak_tiny = 1.5 * iw[-1] - 0.5 * iw[-2]
assert abs(peak_tiny / tiny / (peak / dE) - 1) < 1e-3
extra = icorr_weld * np.expm1(eta[weld] / beta_a)
share_num = h * extra.sum() / I_tiny
assert abs(share_num - share) < 1e-4
entered = -h * np.cumsum(i[~weld])
fraction = np.interp(L2, x[~weld] + h / 2, entered) / I_tiny
assert abs(fraction - (1 - np.exp(-1))) < 5e-4


def solve_laplace_2d(nz=8, n_weld=200, n_parent=400):
    """Laplace equation in the film, linear kinetics on its lower face."""
    u = np.linspace(0, 1, n_weld + 1)
    left = -a * np.sinh(3 * u[::-1]) / np.sinh(3)
    u = np.linspace(0, 1, n_parent + 1)
    right = far_end * np.sinh(5 * u) / np.sinh(5)
    edges = np.concatenate([left, right[1:]])
    xc, dx = (edges[1:] + edges[:-1]) / 2, np.diff(edges)
    hz, n = d / nz, len(xc)
    index = np.arange(n * nz).reshape(n, nz)
    rows, cols, vals = [], [], []

    def link(p, q, g):
        rows.extend([p, q, p, q])
        cols.extend([p, q, q, p])
        vals.extend([g, g, -g, -g])

    gx = np.repeat((kappa * hz / np.diff(xc))[:, None], nz, axis=1)
    link(index[:-1].ravel(), index[1:].ravel(), gx.ravel())
    gz = np.repeat((kappa * dx / hz)[:, None], nz - 1, axis=1)
    link(index[:, :-1].ravel(), index[:, 1:].ravel(), gz.ravel())
    on_weld = xc < 0
    g_metal = dx / (np.where(on_weld, Rp1, Rp2) + hz / (2 * kappa))
    rows.append(index[:, 0])
    cols.append(index[:, 0])
    vals.append(g_metal)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(n * nz, n * nz)).tocsc()
    rest = np.where(on_weld, dE, 0.0)
    source = np.zeros(n * nz)
    source[index[:, 0]] = g_metal * rest
    pot = spsolve(matrix, source).reshape(n, nz)
    current = np.sum((g_metal * (rest - pot[:, 0]))[on_weld])
    p, q = np.searchsorted(xc, [1.0, 3.0])
    length = (xc[q] - xc[p]) / np.log(pot[p, -1] / pot[q, -1])
    return current, length


I_2d, L2_2d = solve_laplace_2d()
assert abs(I_2d / I - 1) < 1e-3          # mesh error and film thickness
assert abs(L2_2d / L2 - 1) < 1e-3


def root_length(eps):
    """Decay length over d from q*tan(q) = eps, with q = k*d."""
    q = brentq(lambda s: s * np.sin(s) - eps * np.cos(s), 1e-9, np.pi / 2)
    return 1 / q


def diagonalised_length(eps, m=400):
    """Same length from the transverse operator, without its root."""
    hz = 1 / m
    diag = np.full(m, 2 / hz**2)
    diag[-1] = 1 / hz**2
    diag[0] = 1 / hz**2 + 1 / (hz * (1 / eps + hz / 2))
    off = np.full(m - 1, -1 / hz**2)
    low = eigvalsh_tridiagonal(diag, off, select="i", select_range=(0, 0))
    return 1 / np.sqrt(low[0])


for eps in (0.1, 1.0, 50.0):
    assert abs(diagonalised_length(eps) / root_length(eps) - 1) < 1e-4
ratio_thin = diagonalised_length(0.1) * np.sqrt(0.1)
assert abs(ratio_thin - (1 + 0.1 / 6)) < 1e-4
thick = diagonalised_length(50.0)
assert abs(thick / (2 / np.pi * (1 + 1 / 50)) - 1) < 1e-4
ratio_one = root_length(1.0)
ratio_fifty = root_length(50.0) * np.sqrt(50.0)
eps1, eps2 = d / (kappa * Rp1), d / (kappa * Rp2)

# Exponential kinetics at the example's difference and at a larger one.
I_full = {}
for delta in (dE, 0.05):
    _, hh, ww, _, _, ii = solve_exponential(delta)
    I_full[delta] = hh * ii[ww].sum()
err_5 = I_full[dE] / I - 1
err_50 = I_full[0.05] / (I * 0.05 / dE) - 1

# Oxygen supply through the film: four electrons per molecule.
D_oxygen, c_oxygen = 2e-5, 2.5e-7        # cm2/s, mol/cm3
i_lim = 4 * F * D_oxygen * c_oxygen / d


def resistance_with_limit(icorr):
    return 1 / (icorr * (1 / beta_a + (1 - icorr / i_lim) / beta_c))


def net_with_limit(eta_value, icorr):
    kinetic = icorr / (1 - icorr / i_lim) * np.exp(-eta_value / beta_c)
    cathodic = 1 / (1 / kinetic + 1 / i_lim)
    return icorr * np.exp(eta_value / beta_a) - cathodic


for icorr in (icorr_weld, icorr_parent):
    s = 1e-5
    slope = (net_with_limit(s, icorr) - net_with_limit(-s, icorr)) / (2 * s)
    assert abs(slope * resistance_with_limit(icorr) - 1) < 1e-5
L1_ox = np.sqrt(kappa * d * resistance_with_limit(icorr_weld))
L2_ox = np.sqrt(kappa * d * resistance_with_limit(icorr_parent))
d_max = 4 * F * D_oxygen * c_oxygen / icorr_weld

# Ion redistribution between weld centre and distant parent metal, for the
# potential of a uniform film. kappa_ratio is the ohmic conductivity only;
# the decay length also depends on diffusion currents, which it leaves out.
span = dE - I * L1 / (kappa * d * np.sinh(a / L1))
u_ion = F * span / (R_GAS * T)
g_step = F / (R_GAS * T) * np.diff(phi[::-1]) * dE / tiny
chloride = np.prod((1 + g_step / 2) / (1 - g_step / 2))
assert abs(chloride - np.exp(u_ion)) < 1e-4
D_Na, D_Cl, D_Fe = 1.3e-5, 2.0e-5, 0.7e-5     # cm2/s
kappa_ratio = (D_Cl * np.exp(u_ion) + D_Na * np.exp(-u_ion)
               + 4 * D_Fe * np.sinh(u_ion)) / (D_Cl + D_Na)
hours = L2**2 / D_Cl / 3600

# Metal beneath the film: sheet conductance compared with the film.
sigma_metal, plate = 5e4, 1.0            # S/cm, cm
sheet_ratio = kappa * d / (sigma_metal * plate)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough typical values)")
show("film thickness", d * 1e4, "um")
show("film conductivity", kappa, "S/cm")
show("weld half-width", a * 10, "mm")
show("corrosion potential difference", dE * 1e3, "mV")
show("weld corrosion current density", icorr_weld * 1e6, "uA/cm2")
show("parent corrosion current density", icorr_parent * 1e6, "uA/cm2")
show("anodic Tafel slope", tafel_a * 1e3, "mV/decade")
show("cathodic Tafel slope", tafel_c * 1e3, "mV/decade")
show("beta_a", beta_a * 1e3, "mV")
show("beta_c", beta_c * 1e3, "mV")
print("RESULTS")
show("Rp weld", Rp1, "ohm cm2")
show("Rp parent", Rp2, "ohm cm2")
show("decay length weld", L1 * 10, "mm")
show("decay length parent", L2 * 10, "mm")
show("decay length parent, 2D Laplace", L2_2d * 10, "mm")
show("decay length parent, film 25 um", L2 * 10 * np.sqrt(25e-4 / d), "mm")
show("coth(a/L1)", coth)
show("weld-side resistance times joint length", R1, "ohm cm")
show("parent-side resistance times joint length", R2, "ohm cm")
show("joint current, formula", I * 1e6, "uA/cm")
show("joint current, 2D Laplace", I_2d * 1e6, "uA/cm")
show("mean galvanic current density on weld", I / a * 1e6, "uA/cm2")
show("peak galvanic current density on weld", peak * 1e6, "uA/cm2")
show("dissolution share, formula", share)
show("dissolution share, numerical", share_num)
show("peak rise of weld dissolution", 100 * share * peak / icorr_weld, "%")
show("current entering parent within L2, numerical", 100 * fraction, "%")
print("VALIDITY AND NEGLECTED EFFECTS")
show("epsilon weld", eps1, fmt=".3e")
show("epsilon parent", eps2, fmt=".3e")
show("true length / L at epsilon 0.1", ratio_thin, fmt=".5f")
show("true length / L at epsilon 1", ratio_one, fmt=".5f")
show("true length / L at epsilon 50", ratio_fifty, fmt=".4f")
show("exponential kinetics, current change at 5 mV", 100 * err_5, "%", ".2f")
show("exponential kinetics, current change at 50 mV", 100 * err_50, "%", ".1f")
show("oxygen diffusivity (rough)", D_oxygen, "cm2/s")
show("oxygen concentration (rough)", c_oxygen * 1e6, "mol/m3")
show("oxygen-limited current density", i_lim * 1e6, "uA/cm2")
show("oxygen limit, change of L weld", 100 * (L1_ox / L1 - 1), "%", ".2f")
show("oxygen limit, change of L parent", 100 * (L2_ox / L2 - 1), "%", ".2f")
show("film thickness where oxygen limit meets weld icorr", d_max * 1e4, "um")
show("temperature", T, "K", ".2f")
show("solution potential, weld centre minus far", span * 1e3, "mV")
show("steady chloride rise at weld centre", 100 * np.expm1(u_ion), "%")
print(f"rough diffusivities Na+, Cl-, Fe2+: {D_Na:.1e}, {D_Cl:.1e}, "
      f"{D_Fe:.1e} cm2/s")
show("ohmic conductivity rise at weld centre", 100 * (kappa_ratio - 1), "%")
show("rise of its square root (not the change of L)", 100 * (np.sqrt(kappa_ratio) - 1), "%")
show("chloride diffusion time scale over L2", hours, "h", ".2g")
show("metal conductivity (rough)", sigma_metal, "S/cm")
show("plate thickness", plate * 10, "mm")
show("film / metal sheet conductance", sheet_ratio, fmt=".1e")
print("all tests passed")
```

Running it gives:

```
INPUTS (rough typical values)
film thickness: 100 um
film conductivity: 0.05 S/cm
weld half-width: 5 mm
corrosion potential difference: 5 mV
weld corrosion current density: 30 uA/cm2
parent corrosion current density: 20 uA/cm2
anodic Tafel slope: 60 mV/decade
cathodic Tafel slope: 120 mV/decade
beta_a: 26.06 mV
beta_c: 52.12 mV
RESULTS
Rp weld: 579.1 ohm cm2
Rp parent: 868.6 ohm cm2
decay length weld: 5.381 mm
decay length parent: 6.59 mm
decay length parent, 2D Laplace: 6.59 mm
decay length parent, film 25 um: 3.295 mm
coth(a/L1): 1.369
weld-side resistance times joint length: 1474 ohm cm
parent-side resistance times joint length: 1318 ohm cm
joint current, formula: 1.791 uA/cm
joint current, 2D Laplace: 1.791 uA/cm
mean galvanic current density on weld: 3.582 uA/cm2
peak galvanic current density on weld: 4.558 uA/cm2
dissolution share, formula: 0.6667
dissolution share, numerical: 0.6667
peak rise of weld dissolution: 10.13 %
current entering parent within L2, numerical: 63.21 %
VALIDITY AND NEGLECTED EFFECTS
epsilon weld: 3.454e-04
epsilon parent: 2.303e-04
true length / L at epsilon 0.1: 1.01664
true length / L at epsilon 1: 1.16234
true length / L at epsilon 50: 4.5916
exponential kinetics, current change at 5 mV: 0.52 %
exponential kinetics, current change at 50 mV: 5.9 %
oxygen diffusivity (rough): 2e-05 cm2/s
oxygen concentration (rough): 0.25 mol/m3
oxygen-limited current density: 193 uA/cm2
oxygen limit, change of L weld: 2.70 %
oxygen limit, change of L parent: 1.77 %
film thickness where oxygen limit meets weld icorr: 643.2 um
temperature: 298.15 K
solution potential, weld centre minus far: 3.197 mV
steady chloride rise at weld centre: 13.25 %
rough diffusivities Na+, Cl-, Fe2+: 1.3e-05, 2.0e-05, 7.0e-06 cm2/s
ohmic conductivity rise at weld centre: 14.01 %
rise of its square root (not the change of L): 6.773 %
chloride diffusion time scale over L2: 6 h
metal conductivity (rough): 5e+04 S/cm
plate thickness: 10 mm
film / metal sheet conductance: 1.0e-08
all tests passed
```
